# Strong electron-electron collisions and impurity-limited mobility in bulk semiconductors: a program that tests the result

```python
"""
Result under test: for a relaxation time tau = tau0 * x**1.5, x = E/kT, in a
non-degenerate parabolic band, the mobility without electron-electron (e-e)
collisions exceeds that of a drifted Maxwellian by the factor 32/(3 pi).
Symbols: c = velocity / sqrt(2kT/m), x = c**2, r = n/N_I = electrons per
singly charged impurity. Reduced mobility = mobility / (e tau0/m).
The e-e collisions are small-angle Coulomb collisions with the same Coulomb
logarithm as the impurity collisions. The example is n-type GaAs at 77 K.
"""
import numpy as np
from scipy import constants as const
from scipy.special import (gamma, eval_genlaguerre, roots_genlaguerre,
                           roots_legendre)

pi = np.pi
free_reduced = gamma(4.0) / gamma(2.5)       # no e-e collisions
drift_reduced = gamma(2.5) / gamma(1.0)      # drifted Maxwellian
factor = 32 / (3 * pi)
assert abs(free_reduced / drift_reduced - factor) < 1e-12

# --- friction on an explicitly displaced Maxwellian, from its definition ---
shift = 1e-3
node, weight = roots_legendre(120)
speed, speed_w = 4 * (node + 1), 4 * weight
C, MU = np.meshgrid(speed, node, indexing="ij")
displaced = pi**-1.5 * np.exp(-(C**2 - 2 * shift * C * MU + shift**2))
# volume element 2 pi c^2 dc dmu, momentum c mu, loss rate 1/c^3
friction = np.einsum("i,j,ij->", speed_w, weight,
                     2 * pi * C**2 * displaced * C * MU / C**3)
friction_mobility = shift / friction
assert abs(friction_mobility / drift_reduced - 1) < 1e-5

# --- kinetic equation in Laguerre functions with Coulomb e-e collisions ---
SIZE = 12


def gradient(p, c):
    """d/dc_j of the vector function c_i L_p(c^2); c has shape (3, points)."""
    x = np.sum(c**2, axis=0)
    slope = -eval_genlaguerre(p - 1, 2.5, x) if p > 0 else 0 * x
    return (np.eye(3)[:, :, None] * eval_genlaguerre(p, 1.5, x)
            + 2 * c[:, None, :] * c[None, :, :] * slope)


x_node, x_w = roots_genlaguerre(24, 0.0)
poly = np.array([eval_genlaguerre(p, 1.5, x_node) for p in range(SIZE)])
impurity_matrix = 2 / np.sqrt(pi) * (poly * x_w) @ poly.T

# centre-of-mass velocity G and relative velocity g (along z), both Gaussian
yG, wG = roots_genlaguerre(24, 0.5)
yg, wg = roots_genlaguerre(24, 0.0)
ct, wt = roots_legendre(32)
YG, YR, CT = [a.ravel() for a in np.meshgrid(yG, yg, ct, indexing="ij")]
pair_w = (wG[:, None, None] * wg[None, :, None] * wt[None, None, :]).ravel()
pair_w = pair_w * (2 / np.sqrt(pi))**2 * 0.5 / np.sqrt(2)
centre = np.sqrt(YG) * np.array([np.sqrt(1 - CT**2), 0 * CT, CT])
relative = np.array([0 * YR, 0 * YR, np.sqrt(YR)])
c_one = (centre + relative) / np.sqrt(2)
c_two = (centre - relative) / np.sqrt(2)
diff = np.array([(gradient(p, c_one) - gradient(p, c_two))[:, :2]
                 for p in range(SIZE)])      # only directions normal to g
ee_matrix = 0.25 * ((diff * pair_w).reshape(SIZE, -1)
                    @ diff.reshape(SIZE, -1).T)


def solve_drift(r, size=SIZE):
    """Laguerre coefficients of the response; entry 0 is reduced mobility."""
    matrix = (impurity_matrix + r * ee_matrix)[:size, :size]
    source = np.zeros(size)
    source[0] = 1.5
    return np.linalg.solve(matrix, source)


# independent test of the e-e matrix: actual binary collisions, Monte Carlo
rng = np.random.default_rng(5)
samples, angle = 1_000_000, 0.01
v1 = rng.normal(0, np.sqrt(0.5), (3, samples))
v2 = rng.normal(0, np.sqrt(0.5), (3, samples))
g = v1 - v2
g_abs = np.sqrt(np.sum(g**2, axis=0))
trial = rng.normal(size=(3, samples))
trial -= g * np.sum(trial * g, axis=0) / g_abs**2
trial /= np.sqrt(np.sum(trial**2, axis=0))   # random unit vector normal to g
g_new = g * np.cos(angle) + g_abs * trial * np.sin(angle)
mid = (v1 + v2) / 2


def vector_function(p, c):
    return c * eval_genlaguerre(p, 1.5, np.sum(c**2, axis=0))


jump = [vector_function(p, mid + g_new / 2) + vector_function(p, mid - g_new / 2)
        - vector_function(p, v1) - vector_function(p, v2) for p in (1, 2)]
mc_error = 0.0
for i in range(2):
    for j in range(2):
        estimate = 0.25 * np.mean(8 / g_abs**3
                                  * np.sum(jump[i] * jump[j], axis=0)) / angle**2
        scale = np.sqrt(ee_matrix[i + 1, i + 1] * ee_matrix[j + 1, j + 1])
        mc_error = max(mc_error, abs(estimate - ee_matrix[i + 1, j + 1]) / scale)
assert mc_error < 0.04                       # statistical tolerance

no_ee = solve_drift(0.0)[0]
strong = solve_drift(1e6)
assert abs(no_ee / free_reduced - 1) < 1e-3  # finite polynomial basis
assert abs(strong[0] / drift_reduced - 1) < 1e-4
assert np.max(np.abs(strong[1:])) < 1e-4     # shape is a drifted Maxwellian
assert np.min(np.linalg.eigvalsh(ee_matrix[1:, 1:])) > 0
ratios = [0.1, 0.3, 1.0, 3.0, 10.0, 100.0]
ladder = [solve_drift(r)[0] for r in ratios]
assert np.all(np.diff([no_ee] + ladder + [strong[0]]) < 0)
assert drift_reduced < ladder[-1] and ladder[0] < free_reduced
coulomb_reduced = solve_drift(1.0)[0]
basis_change = abs(solve_drift(1.0, 8)[0] / coulomb_reduced - 1)
assert basis_change < 1e-3

# --- example: GaAs, rough typical parameters, SI units inside ---
e, hbar, kB = const.e, const.hbar, const.k
T, density = 77.0, 1e21
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_eV, deform_eV, stiffness, piezo_K2, gap_eV = 0.036, 7.0, 1.4e11, 0.003, 1.5
m, kT = mass_ratio * const.m_e, kB * T
eps = eps_static * const.epsilon_0
debye = np.sqrt(eps * kT / (e**2 * density))


def wave_number(energy):
    return np.sqrt(2 * m * np.maximum(energy, 0)) / hbar


def log_bracket(x):
    b = 4 * wave_number(x * kT)**2 * debye**2
    return np.log1p(b) - b / (1 + b)


def coulomb_rate(x, bracket):
    return (density * e**4 * bracket
            / (16 * pi * np.sqrt(2) * eps**2 * np.sqrt(m) * (x * kT)**1.5))


angle_node, angle_w = roots_legendre(300)


def golden_loss(k, k_final, coupling):
    """Momentum loss rate; coupling(q^2) = squared matrix element * volume."""
    q2 = (k[:, None]**2 + k_final[:, None]**2
          - 2 * k[:, None] * k_final[:, None] * angle_node)
    kernel = coupling(q2) * (1 - (k_final / k)[:, None] * angle_node)
    states = m * k_final / (2 * pi**2 * hbar**2)
    return 2 * pi / hbar * states * 0.5 * (kernel @ angle_w)


def impurity_coupling(q2):
    return density * (e**2 / (eps * (q2 + debye**-2)))**2


x_test = np.array([0.1, 1.0, 3.0, 10.0])
k_test = wave_number(x_test * kT)
assert np.allclose(golden_loss(k_test, k_test, impurity_coupling),
                   coulomb_rate(x_test, log_bracket(x_test)), rtol=1e-5)

s = np.linspace(0.002, 7, 2500)
x = s**2
k = wave_number(x * kT)
thermal_w = s**4 * np.exp(-x)
thermal_w /= thermal_w.sum()


def mean(values):
    """Average with weight x^1.5 exp(-x)."""
    return np.sum(thermal_w * values)


L3 = log_bracket(3.0)
tau0 = 1 / coulomb_rate(1.0, L3)
unit_mobility = e * tau0 / m * 1e4           # cm2/Vs
true_rate = coulomb_rate(x, log_bracket(x))
mu_free_log = e / m * mean(1 / true_rate) * 1e4
mu_drift_log = e / m / mean(true_rate) * 1e4
frozen = coulomb_rate(x, L3)
assert abs(mean(1 / frozen) * mean(frozen) / factor - 1) < 1e-4

acoustic = golden_loss(k, k, lambda q2: (deform_eV * e)**2 * kT / stiffness
                       + 0 * q2)
piezo = golden_loss(k, k, lambda q2: piezo_K2 * e**2 * kT / (eps * q2))
E_ph = phonon_eV * e
n_ph = 1 / np.expm1(E_ph / kT)
polar = e**2 * E_ph / 2 * (1 / eps_high - 1 / eps_static) / const.epsilon_0
k_up, k_down = wave_number(x * kT + E_ph), wave_number(x * kT - E_ph)
optical = (golden_loss(k, k_up, lambda q2: n_ph * polar / q2)
           + golden_loss(k, k_down, lambda q2: (n_ph + 1) * polar / q2))
# symmetrized form: absorption alone, weighted with q^2, gives the same loss
symmetric = 2 * pi / hbar * m * k_up / (2 * pi**2 * hbar**2) * n_ph * polar / k**2
assert abs(mean(optical) / mean(symmetric) - 1) < 2e-3

rydberg_eV = const.value("Rydberg constant times hc in eV")
donor_eV = rydberg_eV * mass_ratio / eps_static**2
Nc = 2 * (m * kT / (2 * pi * hbar**2))**1.5
neutral_density = density**2 / (Nc / 2 * np.exp(-donor_eV * e / kT))
neutral = neutral_density * 4 * pi * hbar / (m * k)
losses = {"ionized impurities": mean(true_rate), "acoustic phonons": mean(acoustic),
          "piezoelectric phonons": mean(piezo), "polar optical phonons": mean(optical),
          "neutral donors (s-wave limit)": mean(neutral)}
total_loss = sum(losses.values())
bohr = 4 * pi * eps * hbar**2 / (m * e**2)
mu_drift = drift_reduced * unit_mobility
v_thermal = np.sqrt(2 * kT / m)

print(f"Reduced mobility, no e-e collisions: {free_reduced:.4f}")
print(f"  same from Laguerre solution, r = 0: {no_ee:.4f}")
print(f"Reduced mobility, drifted Maxwellian: {drift_reduced:.4f}")
print(f"  same from friction on displaced Maxwellian: {friction_mobility:.4f}")
print(f"Limiting reduction factor 32/(3 pi): {factor:.4f}")
for r, value in zip(ratios, ladder):
    print(f"Coulomb e-e, n/N_I = {r:g}: reduced mobility {value:.4f}, "
          f"reduction {free_reduced / value:.3f}")
print(f"Largest Monte Carlo deviation of e-e matrix: {100 * mc_error:.2f} %")
print(f"Change from 8 to 12 polynomials, n/N_I = 1: {basis_change:.1e}")
print(f"GaAs inputs: T = {T:g} K, n = N_I = {density * 1e-6:.1e} cm^-3")
print(f"  mass {mass_ratio} m_e, permittivity {eps_static} static, {eps_high} high-freq.")
print(f"  optical phonon {1e3 * phonon_eV:.0f} meV, deformation potential {deform_eV} eV")
print(f"  stiffness {stiffness * 1e-9:.0f} GPa, piezo coupling K^2 {piezo_K2}, gap {gap_eV} eV")
print(f"Thermal energy kT: {1e3 * kT / e:.3f} meV")
print(f"Debye length: {debye * 1e9:.1f} nm")
print(f"b at E = 3kT: {4 * wave_number(3 * kT)**2 * debye**2:.0f}")
print(f"Bracket ln(1+b)-b/(1+b) at E = kT, 3kT: {log_bracket(1.0):.3f}, {L3:.3f}")
print(f"tau0: {tau0 * 1e12:.3f} ps")
print(f"e tau0/m: {unit_mobility:.4g} cm2/Vs")
print(f"Impurity mobility, no e-e: {free_reduced * unit_mobility:.4g} cm2/Vs")
print(f"Impurity mobility, Coulomb e-e: {coulomb_reduced * unit_mobility:.4g} cm2/Vs")
print(f"Impurity mobility, drifted limit: {mu_drift:.4g} cm2/Vs")
print(f"Energy-dependent log, no e-e: {mu_free_log:.4g} cm2/Vs")
print(f"Energy-dependent log, drifted limit: {mu_drift_log:.4g} cm2/Vs")
print(f"Energy-dependent log, limiting factor: {mu_free_log / mu_drift_log:.3f}")
print("Momentum loss rates of the drifted Maxwellian:")
for name, rate in losses.items():
    print(f"  {name}: {rate * 1e-9:.2f} 1/ns, share {100 * rate / total_loss:.1f} %")
print(f"Drifted-limit mobility, all mechanisms: {e / m / total_loss * 1e4:.4g} cm2/Vs")
print(f"Donor binding energy (hydrogenic): {1e3 * donor_eV:.2f} meV")
print(f"Neutral donor density: {neutral_density * 1e-6:.2e} cm^-3")
print(f"Degeneracy measure n/Nc: {density / Nc:.4f}")
print(f"Nonparabolicity measure 3kT/gap: {3 * kT / (gap_eV * e):.4f}")
print(f"Born parameter 1/(k a_B) at E = kT, 3kT: {1 / (wave_number(kT) * bohr):.2f}, "
      f"{1 / (wave_number(3 * kT) * bohr):.2f}")
print(f"Drift/thermal speed at 1 V/cm, drifted limit: {mu_drift * 1e-2 / v_thermal:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Reduced mobility, no e-e collisions: 4.5135
  same from Laguerre solution, r = 0: 4.5135
Reduced mobility, drifted Maxwellian: 1.3293
  same from friction on displaced Maxwellian: 1.3293
Limiting reduction factor 32/(3 pi): 3.3953
Coulomb e-e, n/N_I = 0.1: reduced mobility 4.0057, reduction 1.127
Coulomb e-e, n/N_I = 0.3: reduced mobility 3.4322, reduction 1.315
Coulomb e-e, n/N_I = 1: reduced mobility 2.6260, reduction 1.719
Coulomb e-e, n/N_I = 3: reduced mobility 1.9962, reduction 2.261
Coulomb e-e, n/N_I = 10: reduced mobility 1.5856, reduction 2.847
Coulomb e-e, n/N_I = 100: reduced mobility 1.3584, reduction 3.323
Largest Monte Carlo deviation of e-e matrix: 0.14 %
Change from 8 to 12 polynomials, n/N_I = 1: 6.1e-04
GaAs inputs: T = 77 K, n = N_I = 1.0e+15 cm^-3
  mass 0.067 m_e, permittivity 12.9 static, 10.9 high-freq.
  optical phonon 36 meV, deformation potential 7.0 eV
  stiffness 140 GPa, piezo coupling K^2 0.003, gap 1.5 eV
Thermal energy kT: 6.635 meV
Debye length: 68.8 nm
b at E = 3kT: 662
Bracket ln(1+b)-b/(1+b) at E = kT, 3kT: 4.406, 5.499
tau0: 2.192 ps
e tau0/m: 5.754e+04 cm2/Vs
Impurity mobility, no e-e: 2.597e+05 cm2/Vs
Impurity mobility, Coulomb e-e: 1.511e+05 cm2/Vs
Impurity mobility, drifted limit: 7.649e+04 cm2/Vs
Energy-dependent log, no e-e: 2.549e+05 cm2/Vs
Energy-dependent log, drifted limit: 1.087e+05 cm2/Vs
Energy-dependent log, limiting factor: 2.344
Momentum loss rates of the drifted Maxwellian:
  ionized impurities: 241.45 1/ns, share 52.3 %
  acoustic phonons: 25.71 1/ns, share 5.6 %
  piezoelectric phonons: 41.34 1/ns, share 9.0 %
  polar optical phonons: 140.96 1/ns, share 30.5 %
  neutral donors (s-wave limit): 12.20 1/ns, share 2.6 %
Drifted-limit mobility, all mechanisms: 5.686e+04 cm2/Vs
Donor binding energy (hydrogenic): 5.48 meV
Neutral donor density: 8.07e+13 cm^-3
Degeneracy measure n/Nc: 0.0177
Nonparabolicity measure 3kT/gap: 0.0133
Born parameter 1/(k a_B) at E = kT, 3kT: 0.91, 0.52
Drift/thermal speed at 1 V/cm, drifted limit: 0.0041
ALL CHECKS PASSED
```
